# Lattice velocity jump at a moving boundary between two binary phases

## Result

**Theorem.** A flat boundary moves with velocity $V$ along $z$ and separates phase $l$, on the left, from phase $r$, on the right. Both contain species $A$ and $B$. In each phase $c$ is the molar density (moles of atoms per volume), $\Omega=1/c$ the molar volume, $x$ the mole fraction of $B$, and $v$ the lattice velocity. The intrinsic fluxes $J_A,J_B$ are measured relative to the lattice of their own phase, and $J=J_A+J_B$. All values are taken at the boundary, fluxes and velocities are positive to the right, and $[q]=q_r-q_l$. Then

$$[v]=\frac{(c_r-c_l)(V-v_l)-[J]}{c_r}. \tag{1}$$

If $x_l\neq x_r$, the lattice velocities relative to the boundary, $w=v-V$, are

$$w_l=-\frac{[J_B]-x_r[J]}{c_l[x]},\qquad
w_r=-\frac{[J_B]-x_l[J]}{c_r[x]}, \tag{2}$$

and therefore

$$[v]=\frac{\Omega_l\left([J_B]-x_r[J]\right)-\Omega_r\left([J_B]-x_l[J]\right)}{[x]}. \tag{3}$$

**Role of the boundary velocity.** The jump $[v]$ is a difference of two velocities, so it is the same for all observers in uniform relative motion. The number $V$ is not. Hence $V$ can enter only through a difference such as $V-v_l$, and when the densities differ, $V$, fluxes and densities alone do not fix the jump. Equation (1) needs the velocity of one lattice as reference. Equation (3) needs none, but it uses the compositions and the separate species fluxes.

**Assumptions.** Motion is along $z$ only, without lateral strain. The amount of each species stored in the boundary itself is constant, and no voids form there. For the statements about lattice sites, the vacancy fraction is small, atoms occupy the lattice sites counted by $c$, and the boundary can create or remove sites. Markers are inert and move with the lattice around them.

## The species balances

**Lemma 1.** For each species $i=A,B$, with $c_i$ its moles per volume,

$$[J_i+c_iw]=0. \tag{4}$$

*Proof.* The intrinsic flux counts atoms crossing a plane fixed to the lattice. The lattice itself carries $c_iv$, so the flux in the laboratory is

$$N_i=J_i+c_iv .$$

Take a box of unit cross-section that reaches a distance $\epsilon$ to each side of the boundary and moves with it. Its left face moves at $V$ and sweeps over atoms at the rate $c_{i,l}V$, so the inflow through it is $N_{i,l}-c_{i,l}V$. The outflow through the right face is $N_{i,r}-c_{i,r}V$. The content of the box is the amount in the two thin slabs plus the amount $\Gamma_i$ stored in the boundary. The slab content changes at a rate proportional to $\epsilon$, which vanishes as $\epsilon\to0$. What remains is

$$\left(N_{i,l}-c_{i,l}V\right)-\left(N_{i,r}-c_{i,r}V\right)=\frac{d\Gamma_i}{dt}=0 .$$

Inserting $N_i$ gives $N_i-c_iV=J_i+c_i(v-V)=J_i+c_iw$, equal on both sides. ∎

**Lemma 2.** The boundary creates lattice sites at the net rate $-[J]$ per area.

*Proof.* Add (4) for the two species. Since $c_A+c_B=c$,

$$[J]+[cw]=0. \tag{5}$$

Phase $l$ gains $c_l(V-v_l)=-c_lw_l$ moles of sites per area and time, because the boundary advances over its lattice at that relative speed. Phase $r$ loses $c_r(V-v_r)=-c_rw_r$. The net gain is $-c_lw_l+c_rw_r=[cw]$, which equals $-[J]$ by (5). ∎

If more atoms arrive than leave, $J_l>J_r$, and the extra atoms need new sites. In the opposite case sites disappear. For diffusion by vacancies the vacancy flux is $-J$, so the boundary is a sink for arriving vacancies when sites disappear, and a source of vacancies when sites are created.

## Proof of the theorem

**Equation (1).** Written out, (5) reads

$$c_r(v_r-V)=c_l(v_l-V)-[J].$$

Subtract $c_r(v_l-V)$ from both sides. On the left this leaves $c_r(v_r-v_l)$:

$$c_r[v]=(c_l-c_r)(v_l-V)-[J]=(c_r-c_l)(V-v_l)-[J].$$

Division by $c_r$ gives (1).

**Equation (2).** Since $c_B=xc$, the balance of $B$ and the total balance are

$$x_rc_rw_r-x_lc_lw_l=-[J_B],\qquad c_rw_r-c_lw_l=-[J].$$

Subtract $x_l$ times the second from the first. The terms in $w_l$ cancel:

$$(x_r-x_l)c_rw_r=-[J_B]+x_l[J].$$

Subtract $x_r$ times the second from the first instead. Now the terms in $w_r$ cancel:

$$(x_r-x_l)c_lw_l=-[J_B]+x_r[J].$$

Dividing by $c_r[x]$ and $c_l[x]$ gives (2).

**Equation (3).** Both velocities are measured from the same $V$, so $[v]=w_r-w_l$. Inserting (2) with $1/c=\Omega$ gives (3). ∎

**Remark (equal compositions).** If $x_l=x_r=x$, the first of the two balances becomes $x[cw]=-[J_B]$, while the second gives $[cw]=-[J]$. They agree only if $[J_B]=x[J]$. When this holds they are one equation, (1) remains true, and the speed of the boundary relative to one lattice must come from elsewhere, for instance from the kinetics of the transformation.

## Limits and a second derivation

**Equal densities.** For $c_l=c_r=c$, (1) becomes $[v]=-[J]/c$. The boundary velocity drops out, and so do the compositions. The lattices separate if more atoms arrive at the boundary than leave it.

**No jump in the net flux.** For $[J]=0$,

$$[v]=\left(1-\frac{c_l}{c_r}\right)(V-v_l)=\left(1-\frac{\Omega_r}{\Omega_l}\right)(V-v_l).$$

No sites are created, but the same atoms take up a different volume after crossing. If the denser phase $l$ grows, then $\Omega_r>\Omega_l$ and $V>v_l$, so $[v]<0$: the right lattice approaches the left one as the material shrinks.

**Lever rule.** Equation (3) can also be read as a count of atoms between two markers. Place one marker in each phase, close to the boundary, and let $n_l,n_r$ be the moles of each phase per area between them. Atoms enter and leave this region only by the intrinsic fluxes, since the markers ride on the lattices. Conservation of all atoms and of $B$ gives

$$\dot n_l+\dot n_r=-[J],\qquad x_l\dot n_l+x_r\dot n_r=-[J_B].$$

Multiply the first equation by $x_r$ and subtract the second, then subtract $x_l$ times the first from the second:

$$[x]\,\dot n_l=[J_B]-x_r[J],\qquad [x]\,\dot n_r=-[J_B]+x_l[J].$$

The marker spacing is $\Omega_ln_l+\Omega_rn_r$. Its rate of change, $\Omega_l\dot n_l+\Omega_r\dot n_r$, is the right side of (3). The jump in lattice velocity is thus the rate at which markers on the two sides separate.

## What markers do

Close to the boundary, a marker in phase $l$ moves toward it if $w_l>0$, and one in phase $r$ does so if $w_r<0$. Farther away the lattice velocity can differ, so a distant marker need not arrive. There are four cases with nonzero velocities:

- $w_l>0,\ w_r>0$: markers pass from left to right.
- $w_l<0,\ w_r<0$: markers pass from right to left.
- $w_l>0,\ w_r<0$: markers arrive from both sides and collect at the boundary.
- $w_l<0,\ w_r>0$: markers near the boundary are carried away from it on both sides.

In the last case both phases grow at this boundary. Inert markers initially on it may end up in either phase, and the balances do not say how they are shared.

## A test with finite composition ranges

Consider a couple in dimensionless units with $\Omega_l=1$ and $\Omega_r=1.5$. The composition runs from $0$ far left to $x_l=0.3$ at the boundary, and from $x_r=0.5$ there to $0.7$ far right. Let the intrinsic diffusivities be

$$D_B=D+x\delta,\qquad D_A=D-(1-x)\delta,$$

with $D=1,\ \delta=0.4$ on the left and $D=0.6,\ \delta=-0.3$ on the right. Then $J_B=-cD_B\,\partial_zx$ and $J_A=cD_A\,\partial_zx$, so $J=-c\delta\,\partial_zx$.

Within a phase $c$ is constant, hence conservation of all atoms makes $J+cv$ independent of $z$. Far away $J=0$ and $v=v_\infty$, so $v=v_\infty+\delta\,\partial_zx$. The laboratory flux of $B$ is

$$N_B=J_B+cxv=c\left[xv_\infty-(D_B-x\delta)\partial_zx\right]=c\left[xv_\infty-D\,\partial_zx\right].$$

Each phase therefore obeys $\partial_tx+v_\infty\partial_zx=D\,\partial_z^2x$. Fix the left end, and write $v_\infty=U/\sqrt t$ on the right and $b\sqrt t$ for the boundary position. The coordinate $z-2U\sqrt t$ moves with the far right lattice and turns the right equation into ordinary diffusion. The error-function solutions that match the end and boundary compositions have, at $t=1$, the boundary gradients

$$g_l=\frac{0.3\,e^{-s_l^2}}{\sqrt{\pi D_l}\,\mathrm{erfc}(-s_l)},\qquad
g_r=\frac{0.2\,e^{-s_r^2}}{\sqrt{\pi D_r}\,\mathrm{erfc}(s_r)},$$

with $s_l=b/(2\sqrt{D_l})$ and $s_r=(b-2U)/(2\sqrt{D_r})$. Since $V=b/2$, $v_l=\delta_lg_l$ and $v_r=U+\delta_rg_r$ at $t=1$, the two equations (2) fix $b$ and $U$. They give $b=0.427$, $v_l=0.052$, $v_r=-0.173$ and $[v]=-0.225$.

The comparison calculation does not use (1) to (3). It divides the couple into slices bounded by markers, initially $0.0125$ wide on the left and $1.5$ times that on the right, exchanges atoms by the intrinsic fluxes, and finds each slice width from its atom content and the lever rule. The motion of its markers gives $[v]=-0.227$. The two jumps were required to agree within $0.01$.

To see the effect of the density change, use the identity $[cw]=\bar c[w]+\bar w[c]$, where bars denote averages of the two sides. With $[w]=[v]$ and $\bar w=\bar v-V$, (5) becomes

$$[v]=\frac{[c](V-\bar v)-[J]}{\bar c}.$$

Dropping the first term leaves $-[J]/\bar c=-0.115$, about half the jump. The dropped term supplies the rest: here $[c]=-0.333$, $\bar c=0.833$ and $V-\bar v=0.214+0.060=0.274$, so it equals $-0.110$. These shares belong to this form of the equation: in (1), the flux part $-[J]/c_r$ is $-0.144$, or 64 % of the same jump. Also $w_l=-0.161$ and $w_r=-0.386$ are both negative, so markers should pass from right to left. In the atom count, 37 did so.

## Worked example: copper and tin

**Model.** A couple Cu | Cu$_3$Sn | Cu$_6$Sn$_5$ | Sn is held at 473 K for 200 h. Let $A$ be Cu and $B$ be Sn. The compounds have fixed compositions, $x=1/4$ and $x=5/11$. Diffusion within the end phases is neglected, and the copper lattice is at rest. The molar volumes, in order, are inputs chosen near typical values: 7.1, 8.6, 10.6 and 16.3 cm³ per mole of atoms.

In a compound, take $J_i=-c_iD_i^*\,\partial_z\mu_i/(RT)$ with constant tracer diffusivities $D_i^*$ and chemical potentials $\mu_i$, without correlation corrections. The Gibbs–Duhem relation $(1-x)\,d\mu_A=-x\,d\mu_B$ makes $J_A/J_B=-D_A^*/D_B^*$ constant. Because $c_i$ does not change in time, $N_A$ and $N_B$ are uniform in the layer. So is $N_B-x(N_A+N_B)$, which equals $J_B-xJ$ since the terms in $v$ cancel. With a constant negative ratio $J_A/J_B$, the combination $(1-x)J_B-xJ_A$ is a nonzero constant times $J_B$. Both intrinsic fluxes, and hence $v$, are therefore uniform.

Integration over the layer thickness $L$ gives

$$|J_i|=\frac{cP_i}{L},\qquad P_i=D_i^*\,\frac{(1-x)|\Delta\mu_A|}{RT},$$

where $\Delta\mu_A$ is the change across the layer, and copper flows right while tin flows left. Rough growth parameters are chosen:

- Cu$_3$Sn: $P_{Cu}=3\times10^{-13}$ and $P_{Sn}=1\times10^{-14}$ cm²/s.
- Cu$_6$Sn$_5$: $P_{Cu}=1\times10^{-13}$ and $P_{Sn}=2\times10^{-13}$ cm²/s.

Parabolic growth, $L\propto\sqrt t$, means $L=2t\,dL/dt$, where $dL/dt$ is the difference of the two boundary velocities. Solving these two conditions together with (2) at all three boundaries gives $L=6.02$ µm for Cu$_3$Sn and $7.65$ µm for Cu$_6$Sn$_5$. Time integration from layers 0.1 µm thick was required to reproduce both within 0.5 %.

**The central boundary.** With $l$ = Cu$_3$Sn and $r$ = Cu$_6$Sn$_5$, the fluxes in units of $10^{-11}$ mol/(cm² s) are

$$J_{B,l}=-0.193,\quad J_l=5.605,\quad J_{B,r}=-2.466,\quad J_r=-1.233 .$$

Thus $[J_B]=-2.273$ and $[J]=-6.838$ in the same units. With $[x]=0.2045$, $c_l=0.11628$ and $c_r=0.09434$ mol/cm³, (2) gives

$$w_l=-\frac{(-2.273+0.4545\times6.838)\times10^{-11}}{0.11628\times0.2045}\ \text{cm/s}=-12.6\ \text{nm/h},$$

$$w_r=-\frac{(-2.273+0.25\times6.838)\times10^{-11}}{0.09434\times0.2045}\ \text{cm/s}=10.5\ \text{nm/h}.$$

The factor is 1 cm/s = $3.6\times10^{10}$ nm/h. The jump is

$$[v]=10.5+12.6\approx23.2\ \text{nm/h}=6.4\times10^{-10}\ \text{cm/s},$$

where the sum uses unrounded values. In (1), the flux part $-[J]/c_r$ is $26.1$ nm/h and the density part is $-2.9$ nm/h. This split depends on the reference lattice. With the right lattice as reference, (5) gives $[v]=\left([c](V-v_r)-[J]\right)/c_l$, and the parts are $21.2$ and $2.0$ nm/h. Only their sum has a meaning independent of that choice. The boundary creates $6.84\times10^{-11}$ mol/(cm² s) of sites, counted as one per atom, and this drives the lattices apart. The outer boundaries remove $5.60$ and $1.23$ in units of $10^{-11}$ mol/(cm² s), the same total within rounding.

**The whole couple.** The lattice jumps at the three boundaries are $-13.9$, $23.2$ and $-11.9$ nm/h. Starting from copper at rest, the lattice velocities are $-13.9$ nm/h in Cu$_3$Sn, $9.2$ nm/h in Cu$_6$Sn$_5$ and $-2.6$ nm/h in tin. Since $v\propto1/\sqrt t$, a displacement is $\int v\,dt=2tv$, with $2t=400$ h. The tin end has therefore moved by $-1.05$ µm.

Stoichiometry gives the same number without any lattice velocity. The layers contain $7.00\times10^{-5}$ and $7.22\times10^{-5}$ mol/cm² of atoms, made from $9.18\times10^{-5}$ mol/cm² of copper and $5.03\times10^{-5}$ mol/cm² of tin. These occupied $6.52+8.20=14.72$ µm before reaction. The products occupy $13.67$ µm, a shrinkage of $1.05$ µm.

At the central boundary $w_l<0<w_r$, so markers leave on both sides. Measured from the initial contact, a plane that stays in Cu$_3$Sn lies at $-5.6$ µm, between boundaries at $-6.5$ and $-0.5$ µm. One that stays in Cu$_6$Sn$_5$ lies at $3.7$ µm, between $-0.5$ and $7.1$ µm. For these parameters the model thus allows two marker planes.

## The model beside a real couple

The parameters are meant for the solid-state regime of copper-tin joints, where layers of some micrometres form; 473 K lies roughly 30 K below the melting point of tin. The $P_i$ are effective values and may be wrong by a factor of several. If all four change by a common factor $m$, thicknesses and velocities change by $\sqrt m$, because the velocities scale as $P/L$ and $L^2$ as $Pt$. Changes in their ratios can alter the signs of $w_l$ and $w_r$, so the two marker planes are a result for this parameter set, not a prediction for every couple.

With the sizes assumed below, voids are the largest of the neglected effects estimated here. If 10 % of the vacancies arriving at Cu/Cu$_3$Sn remained as voids, each taking up the volume of one Cu$_3$Sn site, the jump there would change by about $1.7$ nm/h, or 12 % of its magnitude. Kept up over the whole anneal, this would reduce the displacement of the tin end from $-1.05$ to about $-0.36$ µm. At fixed fluxes the central jump would not change, since (3) is local.

The other estimates concern the central jump, at fixed fluxes. Lowering $x$ of Cu$_6$Sn$_5$ by 0.005 at fixed molar volume changes it by $0.05$ nm/h. Here $V-v_l$ changes by only $-0.21$ nm/h, and it enters (1) with the weight $[c]/c_r=-0.23$. The change of molar volume with composition has an effect of the same size: if the extra copper entered at fixed cell volume, so that $\Omega_r$ fell in proportion to $x$, the net change would be $-0.07$ nm/h. If the molar volume stays fixed, a lateral strain of 0.003 changes the thickness of newly formed material by about twice that fraction, or $0.14$ nm/h here; a larger lateral strain would change it more. Thermal expansion, with a rough linear coefficient of $2\times10^{-5}$ K⁻¹ from 293 K, raises the molar volumes and the jump by about 1 %. Storage of a 0.3 nm layer in the boundary over the anneal is a rate of $0.0015$ nm/h and changes the jump by at most a similar amount.

Copper dissolved in the tin is also neglected. For 1 mm of tin and a rough dissolved fraction of $10^{-4}$, it is 0.7 % of the copper consumed by the layers. If copper moves through interstitial sites in a compound, the species balances and (1) to (3) still hold with $c$ counting all atoms. As long as few atoms are interstitial at any time, $-[J]$ also remains, to a good approximation, the rate of creation of lattice sites, but the vacancy flux is no longer $-J$. Real Cu$_6$Sn$_5$ at 473 K meets this condition only roughly: it has a NiAs-type framework, and about one atom in eleven sits on partly filled interstitial positions. Counting framework sites only, the central boundary creates $6.59$ instead of $6.84$ in units of $10^{-11}$ mol/(cm² s), while the velocities are unchanged. The numerical output lists the remaining intermediate values.

## Numbers as computed

```
TEST COUPLE (dimensionless, time 1): formula | atom counting
left lattice velocity: 0.0523 | 0.0522
right lattice velocity: -0.1728 | -0.1744
lattice velocity jump: -0.2251 | -0.2266
boundary position: 0.4274 | 0.4248
right end displacement: -0.2137 | -0.2124
contact marker position: 0.1091 | 0.1086
jump from equal-density shortcut: -0.1155
markers that crossed from right to left phase: 37
COPPER-TIN COUPLE at 473 K after 200 h
Cu: x_Sn 0.0000, molar volume 7.1 cm3/mol, density 0.14085 mol/cm3
Cu3Sn: x_Sn 0.2500, molar volume 8.6 cm3/mol, density 0.11628 mol/cm3
Cu6Sn5: x_Sn 0.4545, molar volume 10.6 cm3/mol, density 0.09434 mol/cm3
Sn: x_Sn 1.0000, molar volume 16.3 cm3/mol, density 0.06135 mol/cm3
Cu3Sn: P_Cu 3.0e-13, P_Sn 1.0e-14 cm2/s
Cu3Sn: thickness 6.016 um
Cu3Sn: J_Cu 5.7982e-11, J_Sn -1.9327e-12, J 5.6049e-11 mol/(cm2 s)
Cu6Sn5: P_Cu 1.0e-13, P_Sn 2.0e-13 cm2/s
Cu6Sn5: thickness 7.652 um
Cu6Sn5: J_Cu 1.2329e-11, J_Sn -2.4658e-11, J -1.2329e-11 mol/(cm2 s)
boundary Cu/Cu3Sn: V -16.302 nm/h, lattice jump -13.909 nm/h
boundary Cu3Sn/Cu6Sn5: V -1.261 nm/h, lattice jump 23.152 nm/h
boundary Cu6Sn5/Sn: V 17.868 nm/h, lattice jump -11.873 nm/h
lattice velocity in Cu: 0.000 nm/h
lattice velocity in Cu3Sn: -13.909 nm/h
lattice velocity in Cu6Sn5: 9.243 nm/h
lattice velocity in Sn: -2.630 nm/h
At the Cu3Sn/Cu6Sn5 boundary:
v_l - V: -12.647 nm/h
v_r - V: 10.504 nm/h
density part of jump: -2.941 nm/h
flux part of jump: 26.093 nm/h
jump: 23.152 nm/h = 6.431e-10 cm/s
site creation rate: 6.8378e-11 mol/(cm2 s)
tin end displacement from velocity: -1.0518 um
reaction volume change per area: -1.0518 um
NEGLECTED EFFECTS (rough sizes)
Cu6Sn5 x_Sn lower by 0.005: jump changes by 0.050 nm/h
10% of vacancies left as voids at Cu/Cu3Sn: 1.735 nm/h
thermal expansion of molar volumes: 1.08 %
lateral strain 0.003: 0.139 nm/h
0.3 nm of atoms stored in boundary over the anneal: 0.0015 nm/h
Cu dissolved in 1 mm of Sn at fraction 1e-4, share of Cu used: 0.67 %
```
